# Piezoelectric Stiffening of Acoustic Waves and the [110] Shear Wave in GaAs, part 1

(Sections cited here and not found follow in the later parts.)

## I. From one shear wave to the stiffened Christoffel matrix

With rough material constants for GaAs, the transverse sound wave that runs along [110] and is polarized along [001] travels at 33.40 Å/ps when its speed is computed from $C_{44}$ and the density alone, and at 33.46 Å/ps when the crystal is taken to be insulating, free of mobile carriers. The inputs carry two figures, so the last digits serve only to show the difference. The difference is 0.063 Å/ps, about 6 m/s or two parts in a thousand. The other two waves along [110] do not shift, and neither does the transverse wave along [100], although it too is governed by $C_{44}$. A change of the constant $C_{44}$ would move both waves together. The extra stiffness must depend on the direction of travel, and it must come from something other than the elastic tensor.

### Conventions and the constitutive equations

The algebra is in Hartree atomic units with Gaussian electrostatics, $\mathbf D=\mathbf E+4\pi\mathbf P$, and repeated Cartesian indices are summed. The crystal is infinite, nonmagnetic, free of stress in its reference state and, until carriers are added at the end, insulating. The wavelength is much longer than the lattice constant and everything is linear in the displacement field $\mathbf u(\mathbf r,t)$, with strain $S_{ij}=\tfrac12(\partial_iu_j+\partial_ju_i)$. The reference state must be stress-free because the rotation-invariant strain contains a further term quadratic in $\partial_i u_j$; multiplied by a reference stress it would add to the quadratic energy, and without such a stress it first enters at cubic order.

Two kinds of work change the energy density $\mathcal U$. Mechanical work is $\sigma_{ij}\,dS_{ij}$. Electrical work is done by bringing in free charge $\delta\rho_f=\nabla\cdot\delta\mathbf D/4\pi$ at potential $\phi$, and an integration by parts gives $\int\phi\,\delta\rho_f=\int\mathbf E\cdot\delta\mathbf D/4\pi$. A Legendre transformation makes $\mathbf E$ the independent variable:

$$H=\mathcal U-\frac{\mathbf E\cdot\mathbf D}{4\pi},\qquad dH=\sigma_{ij}\,dS_{ij}-\frac{D_k\,dE_k}{4\pi}.$$

The general quadratic form of this electric enthalpy defines three tensors,

$$H=\tfrac12C^E_{ijkl}S_{ij}S_{kl}-e_{kij}E_kS_{ij}-\frac{1}{8\pi}\varepsilon_{kl}E_kE_l ,$$

and differentiation gives

$$\sigma_{ij}=C^E_{ijkl}S_{kl}-e_{kij}E_k,\qquad D_k=\varepsilon_{kl}E_l+4\pi e_{kij}S_{ij}.\tag{1}$$

The same tensor $e$ appears in both relations because both are derivatives of one function. From (1), $C^E$ is the elastic tensor at zero macroscopic field, $\varepsilon$ is the dielectric tensor at fixed strain, and $e_{kij}S_{ij}$ is the polarization produced by strain at zero field. The symmetries $C_{ijkl}=C_{jikl}=C_{klij}$, $e_{kij}=e_{kji}$ and $\varepsilon_{kl}=\varepsilon_{lk}$ follow from the form of $H$. Both $C^E$ and $\varepsilon$ are taken positive definite, and all coefficients are taken at constant entropy.

A crystal with a uniform spontaneous polarization $\mathbf P^s$ has a further, geometric change of polarization: each dipole is carried like a line element and the dipole density is diluted, so $\delta P_k=P^s_j\partial_ju_k-P^s_k\partial_ju_j$. Its divergence is $P^s_j\partial_j\partial_ku_k-P^s_k\partial_k\partial_ju_j=0$. It carries no bound charge, and its coupling $\int\nabla\phi\cdot\delta\mathbf P$ to a curl-free field vanishes after integration by parts. It is left out of $e$, which is then the proper piezoelectric tensor.

The equation of motion is $\rho\ddot u_i=\partial_j\sigma_{ij}$ with $\rho$ the mass density. Maxwell stresses are quadratic in the field and drop out at linear order.

Voigt notation uses engineering shears: $S_1,S_2,S_3=S_{xx},S_{yy},S_{zz}$ and $S_4,S_5,S_6=2S_{yz},2S_{zx},2S_{xy}$. No factors enter the tensors. For example $e_{xyz}S_{yz}+e_{xzy}S_{zy}=e_{xyz}S_4$, so $e_{14}=e_{xyz}$, and the four terms of type $\tfrac12C_{yzyz}S_{yz}^2$ add up to $\tfrac12C_{44}S_4^2$ with $C_{44}=C_{yzyz}$.

### The tensors of a zincblende crystal

The four bonds of an atom point along $(1,1,1)$, $(1,\bar1,\bar1)$, $(\bar1,1,\bar1)$, $(\bar1,\bar1,1)$. They are permuted by the twofold rotation $(x,y,z)\to(x,-y,-z)$, by its partners about $y$ and $z$, and by the cyclic exchange $x\to y\to z\to x$. Under the first rotation a tensor component with $m_x,m_y,m_z$ indices of each kind acquires the sign $(-1)^{m_y+m_z}$, so it survives only if $m_y+m_z$ is even.

For rank three this makes $m_x$ odd, and the partner rotations make $m_y$ and $m_z$ odd, so each index occurs once. The cyclic exchange and $e_{kij}=e_{kji}$ make all six such components equal to one number $e_{14}$. For rank two and rank four each index occurs an even number of times. Then $\varepsilon_{kl}=\varepsilon\delta_{kl}$, and $C^E$ has the three constants $C_{11}=C_{xxxx}$, $C_{12}=C_{xxyy}$, $C_{44}=C_{xyxy}$. The shear parts of (1) read

$$\sigma_{yz}=C_{44}S_4-e_{14}E_x,\quad\sigma_{zx}=C_{44}S_5-e_{14}E_y,\quad\sigma_{xy}=C_{44}S_6-e_{14}E_z,$$

$$\mathbf D=\varepsilon\mathbf E+4\pi e_{14}(S_4,S_5,S_6),$$

and the normal stresses contain no field.

### The simple case: travel along [110], displacement along [001]

Let $\mathbf n=(1,1,0)/\sqrt2$, $s=\mathbf n\cdot\mathbf r$ and $\mathbf u=\hat{\mathbf z}\,u(s,t)$, with a prime for $\partial/\partial s$. Since $\partial_x=\partial_y=\partial_s/\sqrt2$ and $\partial_z=0$, the strains are $S_4=\partial_yu_z=u'/\sqrt2$, $S_5=\partial_xu_z=u'/\sqrt2$, and all others vanish. The strain polarization is

$$e_{14}(S_4,S_5,S_6)=e_{14}u'\,\mathbf n .$$

The displacement is transverse, yet the polarization points along the direction of travel. Its divergence $e_{14}u''$ does not vanish, so the wave carries sheets of bound charge of alternating sign.

Try a field $\mathbf E=E(s,t)\,\mathbf n$, which is curl-free. Without free charge $\nabla\cdot\mathbf D=0$ gives $\partial_s(\varepsilon E+4\pi e_{14}u')=0$. The bracket is independent of $s$ and equals its spatial average, which is zero for a wave. Hence

$$E=-\frac{4\pi e_{14}}{\varepsilon}u' .\tag{2}$$

Here the whole vector $\mathbf D$ vanishes. There is then no displacement current and no magnetic field, so the trial field satisfies all four Maxwell equations with no assumption about the speed of light.

With $E_x=E_y=E/\sqrt2$ the stresses are $\sigma_{zx}=\sigma_{yz}=(C_{44}u'-e_{14}E)/\sqrt2$. The force density along $z$ is

$$\partial_x\sigma_{zx}+\partial_y\sigma_{zy}=2\cdot\frac1{\sqrt2}\cdot\frac1{\sqrt2}\,\partial_s(C_{44}u'-e_{14}E)=\Big(C_{44}+\frac{4\pi e_{14}^2}{\varepsilon}\Big)u'' .$$

The force along $x$ is $\partial_x\sigma_{xx}+\partial_y\sigma_{xy}+\partial_z\sigma_{xz}$. It vanishes because $\sigma_{xx}=0$, because $\sigma_{xy}=C_{44}S_6-e_{14}E_z=0$, and because nothing depends on $z$; the same holds along $y$. The wave is therefore decoupled, and $\rho\ddot u=\rho v^2u''$ with

$$\rho v^2=C_{44}(1+K^2),\qquad K^2=\frac{4\pi e_{14}^2}{\varepsilon C_{44}}.\tag{3}$$

The sign is traced through two minus signs: the depolarizing field (2) opposes the polarization, and the field enters the stress as $-eE$. The product is positive for either sign of $e_{14}$. The energy shows the same thing. With $\mathbf D=0$ we have $\mathcal U=H$, and using $S_4^2+S_5^2=u'^2$ and (2),

$$\mathcal U=\tfrac12C_{44}u'^2-e_{14}Eu'-\frac{\varepsilon E^2}{8\pi}=\tfrac12C_{44}u'^2+\frac{4\pi e_{14}^2}{\varepsilon}u'^2-\frac{2\pi e_{14}^2}{\varepsilon}u'^2=\tfrac12C_{44}u'^2+\frac{\varepsilon E^2}{8\pi}.$$

The ratio of the dielectric energy $\varepsilon E^2/8\pi$ to the elastic energy $\tfrac12C_{44}u'^2$ is $K^2$.

Two limits check (3). A centrosymmetric crystal has $e_{14}=0$, since inversion reverses a rank-three tensor, and the elastic velocity returns. For $\varepsilon\to\infty$ the bound charge is screened at no cost in field and again $\rho v^2\to C_{44}$.

### The counter-case: travel along [100]

Take $\mathbf u=\hat{\mathbf y}\,u(x,t)$. Now $S_6=u'$ is the one nonzero strain and the polarization $e_{14}u'\hat{\mathbf z}$ is perpendicular to the direction of travel. It has no divergence and no bound charge, so Gauss's law requires no field. What remains is a polarization current, which can induce a transverse field through the magnetic field it creates. Its size needs the full Maxwell equations.

For fields proportional to $e^{i(\mathbf q\cdot\mathbf r-\omega t)}$, with $\mathbf q=q\mathbf n$ and $v=\omega/q$, the curl equations $\nabla\times\mathbf E=-\dot{\mathbf B}/c$ and $\nabla\times\mathbf B=\dot{\mathbf D}/c$ become $\mathbf q\times\mathbf E=\omega\mathbf B/c$ and $\mathbf q\times\mathbf B=-\omega\mathbf D/c$. Crossing the first with $\mathbf q$ and using $\mathbf q\times(\mathbf q\times\mathbf E)=\mathbf q(\mathbf q\cdot\mathbf E)-q^2\mathbf E$ gives

$$\mathbf E-\mathbf n(\mathbf n\cdot\mathbf E)=\frac{v^2}{c^2}\mathbf D .\tag{4}$$

For the [100] wave write the amplitudes as $u=U$, $S_6=iqU$, $E_z=iqF$. Equation (4) is $F=(v^2/c^2)(\varepsilon F+4\pi e_{14}U)$. With $\xi=\varepsilon v^2/c^2$ its solution is $F=(4\pi e_{14}U/\varepsilon)\,\xi/(1-\xi)$. The equation of motion $-\rho\omega^2U=iq\,\sigma_{xy}=-q^2(C_{44}U-e_{14}F)$ then gives

$$\rho v^2=C_{44}-\frac{4\pi e_{14}^2}{\varepsilon}\,\frac{\xi}{1-\xi}.$$

The parameter $\xi$ is the squared ratio of the sound speed to the speed of light $c/\sqrt\varepsilon$ in the dielectric. For $\xi\to0$ the field vanishes and $\rho v^2=C_{44}$: a transverse polarization does not stiffen the wave. In the formal limit $\xi\to\infty$ the transverse $D$ is forced to zero and $\rho v^2\to C_{44}+4\pi e_{14}^2/\varepsilon$. For the GaAs wave $\xi=1.6\times10^{-9}$, so the first limit is the physical one.

### The general crystal and the general direction

Let $\mathbf u=\mathbf U e^{i(\mathbf q\cdot\mathbf r-\omega t)}$, and write the amplitudes $\mathbf E=iq\mathbf F$ and $\mathbf D=iq\tilde{\mathbf D}$. The strain amplitude is $\tfrac{iq}{2}(n_iU_j+n_jU_i)$; contracted with a tensor symmetric in $ij$ it may be replaced by $iq\,U_in_j$. Define

$$\Gamma^E_{ik}=C^E_{ijkl}n_jn_l,\qquad b_{ki}=e_{kij}n_j,\qquad\gamma_i=n_kb_{ki}=n_ke_{kij}n_j .$$

The vector $b\mathbf U$ is the strain polarization divided by $iq$, and $\boldsymbol\gamma\cdot\mathbf U=\mathbf n\cdot b\mathbf U$ is its longitudinal part. From (1), $\sigma_{ij}=iq(C^E_{ijkl}U_kn_l-e_{kij}F_k)$. The equation of motion $-\rho\omega^2U_i=iqn_j\sigma_{ij}$, divided by $-q^2$, and the second of (1) become

$$\rho v^2\mathbf U=\Gamma^E\mathbf U-b^{T}\mathbf F,\qquad\tilde{\mathbf D}=\varepsilon\mathbf F+4\pi b\mathbf U .\tag{5}$$

Split $\mathbf F=F_L\mathbf n+\mathbf F_T$ with $\mathbf n\cdot\mathbf F_T=0$. The component of (4) along $\mathbf n$ gives $\mathbf n\cdot\tilde{\mathbf D}=0$ for any $v\ne0$, with no small parameter, and the rest gives $\mathbf F_T=(v^2/c^2)\tilde{\mathbf D}$. Writing $\varepsilon_n=\mathbf n\cdot\varepsilon\cdot\mathbf n$, the first condition is $\varepsilon_nF_L+\mathbf n\cdot\varepsilon\mathbf F_T+4\pi\boldsymbol\gamma\cdot\mathbf U=0$. Solving for $F_L$, inserting in (5) and using $b^T\mathbf n=\boldsymbol\gamma$,

$$\rho v^2\mathbf U=\Gamma^E\mathbf U+\frac{4\pi\,\boldsymbol\gamma(\boldsymbol\gamma\cdot\mathbf U)}{\varepsilon_n}+\Big[\boldsymbol\gamma\,\frac{\mathbf n\cdot\varepsilon\mathbf F_T}{\varepsilon_n}-b^T\mathbf F_T\Big].$$

At leading order $F_L$ is of size $4\pi eU/\varepsilon$, so $\tilde{\mathbf D}$ is of size $4\pi eU$ and $\mathbf F_T$ of size $4\pi eUv^2/c^2$. The bracket is then of size $(4\pi e^2/\varepsilon)\,\xi\,U$: relative to the piezoelectric scale $4\pi e^2/\varepsilon$ it is of order $\xi$, as the [100] solution showed in closed form. Dropping it leaves

$$\rho v^2U_i=\Gamma_{ik}U_k,\qquad\Gamma_{ik}=C^E_{ijkl}n_jn_l+\frac{4\pi\,\gamma_i\gamma_k}{\mathbf n\cdot\varepsilon\cdot\mathbf n}.\tag{6}$$

The remaining field is longitudinal, $\mathbf E=-\nabla\phi$ with amplitude $-iq\mathbf n\Phi$, so $\Phi=-F_L=4\pi\boldsymbol\gamma\cdot\mathbf U/\varepsilon_n$. Multiplying (6) by $q^2$ restores the full wave vector:

$$\rho\omega^2U_i=\Big[C^E_{ijkl}q_jq_l+4\pi\frac{(q_me_{mij}q_j)(q_ne_{nkl}q_l)}{q_a\varepsilon_{ab}q_b}\Big]U_k .$$

The short form $(\mathbf q\cdot e)(\mathbf q\cdot e)/(\mathbf q\cdot\varepsilon\cdot\mathbf q)$ must be read in this sense. Each factor in the numerator holds two powers of $\mathbf q$, one that turns displacement into strain and one that takes the divergence of the polarization.

In the limit of the simple case, $\mathbf n=(1,1,0)/\sqrt2$ gives $\gamma_z=e_{14}(n_xn_y+n_yn_x)=e_{14}$ and $\Gamma^E_{zz}=C_{44}(n_x^2+n_y^2)=C_{44}$, which is (3). For $\mathbf n=\hat{\mathbf x}$, $\gamma_i=e_{xix}=0$, which is the counter-case at $\xi\to0$.

The numerical check treats both steps separately. The Euler–Lagrange equations of $\tfrac12\rho\dot{\mathbf u}^2-H$ for the cubic enthalpy, with $\mathbf E=-\nabla\phi$ and general $\mathbf q$, reproduce $\Phi$ and all three rows of (6) symbolically. For twenty random triclinic crystals the six-dimensional eigenproblem (4)–(5) is solved with an artificially small $c$. The deviation of its acoustic eigenvalues from those of (6), relative to the latter, is required to fall by a factor within 0.1 of four when $c$ is doubled, and the last case gives 4.003.

The correction is homogeneous of degree two in $\mathbf q$, so the waves stay nondispersive, but it is not a polynomial. For zincblende in the plane $q_z=0$ its $zz$ element is $16\pi e_{14}^2q_x^2q_y^2/[\varepsilon(q_x^2+q_y^2)]$. A quadratic form that vanishes on both axes must be a multiple of $q_xq_y$, which is odd under $q_y\to-q_y$, while this element is even and nonzero. No redefinition of the elastic tensor reproduces it. The denominator is the Fourier transform of minus the anisotropic Laplacian $\partial_a\varepsilon_{ab}\partial_b$, so the term is the long-range Coulomb interaction between bound charges.

The factor $4\pi$ belongs to Gauss's law. With energies in eV, lengths in Å and charges in $e$, the Coulomb energy is $k_e\,zz'/r$ with $k_e=14.3996$ eV Å, Gauss's law carries $4\pi k_e=180.95$ eV Å, and this replaces $4\pi$ in (1)–(6). In SI the replacement is $4\pi\to1/\epsilon_0$ with $\varepsilon$ the relative permittivity.

For an insulating crystal at long wavelength, the longitudinal field of the strain-induced bound charge adds a direction-dependent term to the elastic Christoffel matrix, giving (6). It remains to settle which elastic, piezoelectric and dielectric constants enter (6), to find how the term moves the three sound velocities, and to test the result on a lattice, apply it to GaAs and include free carriers.
